**Pair oscillations and the zero-to-pi transition in a clean ferromagnet**

The program tests the pair wavevector \(Q=2h/(\hbar v_F)\), where \(2h\) is the exchange splitting and \(v_F\) the Fermi velocity, and the rule that one transparent channel of thickness \(d\) has ground-state phase 0 or \(\pi\) according to the sign of \(\cos Qd\). It diagonalizes a lattice Bogoliubov-de Gennes Hamiltonian and asserts agreement with the derived pair amplitude, free energy and first two transition thicknesses. The first transition is at 10.04 lattice sites, against 9.99 from the formula; the second is at 29.99, against 29.97. Further assertions cover the ground-state rule at sampled temperatures and lengths, the short-junction current, and scattering from a parabolic-band slab. For the rough device parameters, the normal-incidence transitions are at 2.17 and 6.50 nm. Averaging over all angles moves the first to 1.44 nm, while an electrode velocity twice that of the magnet produces five crossings between 1.98 and 2.48 nm.

## Numerical verification

```python
# RESULT UNDER TEST
# In a clean ferromagnet with spin bands shifted by -h and +h, the singlet
# pair amplitude at normal incidence varies as cos(Q x), Q = 2 h/(hbar v_F).
# A one-channel junction of thickness d with ideal interfaces has its ground
# state at phase 0 if cos(Q d) > 0 and at phase pi if cos(Q d) < 0.
# SYMBOLS: h exchange energy, v_F Fermi velocity, delta superconducting gap,
# temp thermal energy k_B T, phase superconducting phase difference,
# theta = Q d, transit = d/(hbar v_F), w fermionic Matsubara energy.
# Lattice tests use hopping = 1, site spacing = 1 and hbar = 1.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def matsubara(temp, terms):
    return np.pi * temp * (2 * np.arange(terms) + 1)


def free_energy(phase, theta, delta, temp, transit=0.0, terms=400):
    """Phase-dependent free energy of one transparent channel."""
    phase = np.asarray(phase)[..., None]
    theta = np.asarray(theta)[..., None]
    transit = np.asarray(transit)[..., None]
    w = matsubara(temp, terms)
    exponent = 2 * np.arcsinh(w / delta) + 2 * w * transit
    big_c = np.cosh(np.minimum(exponent, 300.0))
    logs = (np.log1p(np.cos(phase + theta) / big_c)
            + np.log1p(np.cos(phase - theta) / big_c))
    return -temp * logs.sum(axis=-1)


def zero_minus_pi(theta, delta, temp, transit=0.0, terms=400):
    return (free_energy(0.0, theta, delta, temp, transit, terms)
            - free_energy(np.pi, theta, delta, temp, transit, terms))


# ---------- Lattice Hamiltonian: definition-based side of the tests ----------
mu_lat, h_lat, gap_lat, temp_lat = -0.6, 0.15, 0.08, 0.02
k_lat = np.arccos(-mu_lat / 2)
v_lat = 2 * np.sin(k_lat)
q_lat = 2 * h_lat / v_lat


def bdg_matrix(pair, exchange):
    """Basis: spin-up electrons, then spin-down holes."""
    n = len(pair)
    band = -mu_lat * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    shift = np.diag(exchange)
    return np.block([[band - shift, np.diag(pair)],
                     [np.diag(np.conj(pair)), -band - shift]])


def lattice_free_energy(sites, phase, lead=130):
    pair = np.concatenate([np.full(lead, gap_lat, dtype=complex),
                           np.zeros(sites),
                           np.full(lead, gap_lat * np.exp(1j * phase))])
    pair = np.real_if_close(pair)
    exchange = np.concatenate([np.zeros(lead), np.full(sites, h_lat),
                               np.zeros(lead)])
    x = np.linalg.eigvalsh(bdg_matrix(pair, exchange)) / (2 * temp_lat)
    return -temp_lat * np.logaddexp(x, -x).sum()


# Pair amplitude near one superconductor-ferromagnet interface.
lead_sites, magnet_sites = 150, 250
pair = np.r_[np.full(lead_sites, gap_lat), np.zeros(magnet_sites)]
exchange = np.r_[np.zeros(lead_sites), np.full(magnet_sites, h_lat)]
energies, states = np.linalg.eigh(bdg_matrix(pair, exchange))
n_all = lead_sites + magnet_sites
pair_lattice = (states[:n_all] * states[n_all:]
                * (0.5 * np.tanh(energies / (2 * temp_lat)))).sum(axis=1)
site = np.arange(8, 45)
distance = site + 0.5
pair_lattice = pair_lattice[lead_sites + site]
w = matsubara(temp_lat, 2000)
gamma = gap_lat / (w + np.sqrt(w**2 + gap_lat**2))
envelope = (2 * temp_lat / v_lat
            * (gamma * np.exp(-2 * w * distance[:, None] / v_lat)).sum(axis=1))
pair_formula = envelope * np.cos(q_lat * distance)
pair_error = np.max(np.abs(pair_lattice - pair_formula) / envelope)
assert pair_error < 0.05, pair_error  # finite h and gap relative to bandwidth
i0 = np.where(pair_lattice[:-1] * pair_lattice[1:] < 0)[0][0]
pair_zero = distance[i0] - pair_lattice[i0] / (
    pair_lattice[i0 + 1] - pair_lattice[i0])
assert abs(pair_zero - np.pi / (2 * q_lat)) < 0.3

# Free-energy difference and transitions as the magnet grows.
thickness = np.array([5, 9, 11, 15, 20, 25, 29, 31, 36])
diff_lattice = np.array([lattice_free_energy(n, 0.0)
                         - lattice_free_energy(n, np.pi) for n in thickness])
diff_formula = zero_minus_pi(q_lat * thickness, gap_lat, temp_lat,
                             thickness / v_lat)
diff_error = np.max(np.abs(diff_lattice - diff_formula)) / np.max(
    np.abs(diff_formula))
assert diff_error < 0.04, diff_error  # finite-bandwidth corrections


def interpolated_zero(i):
    a, b = diff_lattice[i:i + 2]
    assert a * b < 0
    return thickness[i] - a * (thickness[i + 1] - thickness[i]) / (b - a)


lattice_first, lattice_second = interpolated_zero(1), interpolated_zero(6)
assert abs(lattice_first - np.pi / (2 * q_lat)) < 0.3
assert abs(lattice_second - 3 * np.pi / (2 * q_lat)) < 0.6

# Full phase dependence on both sides of the first transition.
phases = np.linspace(0, np.pi, 5)
phase_error = 0.0
for n in (8, 14):
    numeric = np.array([lattice_free_energy(n, p) for p in phases])
    formula = free_energy(phases, q_lat * n, gap_lat, temp_lat, n / v_lat)
    numeric, formula = numeric - numeric[0], formula - formula[0]
    phase_error = max(phase_error, np.max(np.abs(numeric - formula))
                      / np.max(np.abs(diff_formula)))
    assert np.argmin(numeric) == (0 if np.cos(q_lat * n) > 0 else 4)
assert phase_error < 0.04, phase_error

# Ground-state rule over many temperatures, lengths and exchange phases.
rng = np.random.default_rng(4)
phase_grid = np.linspace(0, np.pi, 181)
for _ in range(60):
    angle = rng.uniform(0, 4 * np.pi)
    if abs(np.cos(angle)) < 0.02:
        continue
    curve = free_energy(phase_grid, angle, 1.0, rng.uniform(0.05, 1.0),
                        rng.uniform(0, 2))
    assert np.argmin(curve) == (0 if np.cos(angle) > 0 else 180)


# Bound-state description of a short junction.
def bound_free_energy(phase, theta, delta, temp):
    total = 0.0
    for sign in (-1, 1):
        x = delta * np.cos((phase + sign * theta) / 2) / (2 * temp)
        total = total - temp * np.logaddexp(x, -x)
    return total


loop = free_energy(phase_grid, 0.7, 1.0, 0.3, 0.0, 20000)
bound = bound_free_energy(phase_grid, 0.7, 1.0, 0.3)
assert np.max(np.abs((loop - loop[0]) - (bound - bound[0]))) < 2e-4
for angle in (0.4, 2.4):
    step = 1e-3
    slope = (bound_free_energy(1.1 + step, angle, 0.1, 1.0)
             - bound_free_energy(1.1 - step, angle, 0.1, 1.0)) / (2 * step)
    # Current divided by e/hbar is twice the free-energy slope.
    assert np.isclose(2 * slope, 0.1**2 / 4 * np.cos(angle) * np.sin(1.1),
                      rtol=0.01)

# ---------- Device example: energies in eV and lengths in nm ----------
h, fermi, mass, gap, kelvin = 0.10, 1.5, 3.0, 0.0012, 4.2
temp = const.k * kelvin / const.e
velocity = np.sqrt(2 * fermi * const.e / (mass * const.m_e))
hv = const.hbar * velocity / const.e * 1e9
k_f = 2 * fermi / hv
q = 2 * h / hv
d_first, d_second = np.pi / (2 * q), 3 * np.pi / (2 * q)
ratio = h / fermi
k_up, k_down = k_f * np.sqrt(1 + ratio), k_f * np.sqrt(1 - ratio)
q_exact = k_up - k_down
curvature = q_exact / q - 1
assert np.isclose(curvature, ratio**2 / 8, rtol=0.02)
parallel = k_f * np.sin(np.pi / 3)
q_oblique = np.sqrt(k_up**2 - parallel**2) - np.sqrt(k_down**2 - parallel**2)
assert np.isclose(q_oblique, q / np.cos(np.pi / 3), rtol=0.02)


def critical_current(d):
    grid = np.linspace(0, np.pi, 801)
    energy = free_energy(grid, q * d, gap, temp, d / hv, 2000)
    slope = np.gradient(energy, grid)
    return 2 * const.e / const.hbar * np.max(np.abs(slope)) * const.e * 1e6


currents = [critical_current(d) for d in (0.0, d_first, 2 * d_first)]
assert currents[1] > 0.01 * currents[0]
diff_thin = float(zero_minus_pi(0.0, gap, temp, 0.0, 2000))
diff_pi = float(zero_minus_pi(np.pi, gap, temp, 2 * d_first / hv, 2000))
barrier = float(free_energy(np.pi / 2, np.pi / 2, gap, temp, d_first / hv)
                - free_energy(0.0, np.pi / 2, gap, temp, d_first / hv))
assert diff_thin < 0 < diff_pi and barrier > 0

# All incidence angles: path_factor is 1/cos(angle), with projected-area weight.
edges = np.linspace(1, 40, 8001)
path_factor = (edges[1:] + edges[:-1]) / 2
weight = 2 * path_factor**-3 * np.diff(edges)


def planar_difference(d):
    values = zero_minus_pi(q * d * path_factor, gap, temp,
                           d * path_factor / hv, 200)
    return np.sum(weight * values)


d_planar = brentq(planar_difference, 0.15 * d_first, d_first, xtol=1e-4)
assert d_planar < d_first


# Exact parabolic-band slab scattering; its transit time is short versus 1/gap.
def slab_transitions(velocity_ratio):
    d = np.linspace(0.3, 4.0, 3001)
    outside = velocity_ratio * k_f
    amplitudes = []
    for k in (k_up, k_down):
        mix_plus = (k**2 + outside**2) / (2 * k * outside)
        mix_minus = (k**2 - outside**2) / (2 * k * outside)
        t = 1 / (np.cos(k * d) - 1j * mix_plus * np.sin(k * d))
        r = 1j * mix_minus * np.sin(k * d) * t
        assert np.allclose(abs(t)**2 + abs(r)**2, 1)
        amplitudes.append((r, t))
    (r_up, t_up), (r_down, t_down) = amplitudes
    r_down, t_down = r_down.conj(), t_down.conj()
    determinant = (r_up**2 - t_up**2) * (r_down**2 - t_down**2)
    w = matsubara(temp, 300)
    g2 = (gap / (w + np.sqrt(w**2 + gap**2)))**2
    energy = []
    for cosine in (1, -1):
        trace = 2 * (r_up * r_down + cosine * t_up * t_down)
        loop = 1 + g2 * trace[:, None] + g2**2 * determinant[:, None]
        energy.append(-2 * temp * np.log(np.abs(loop)).sum(axis=1))
    difference = energy[0] - energy[1]
    return d[:-1][difference[:-1] * difference[1:] < 0]


matched = slab_transitions(1.0)
assert len(matched) > 0 and np.all(np.abs(matched / d_first - 1) < 0.01)
mismatched = slab_transitions(2.0)
assert len(mismatched) > 0
reflection = ((2.0 - 1.0) / (2.0 + 1.0))**2

mean_free_path, thickness_step = 10.0, 0.2
magnetic_induction, width = 0.5, 500.0
flux = magnetic_induction * d_first * width * 1e-18
flux_ratio = flux / (const.h / (2 * const.e))

print("LATTICE TEST (hopping = site spacing = hbar = 1)")
print(f"chemical potential, exchange h: {mu_lat:.2f}, {h_lat:.2f}")
print(f"gap, thermal energy: {gap_lat:.2f}, {temp_lat:.2f}")
print(f"Fermi velocity, Q: {v_lat:.4f}, {q_lat:.4f}")
print(f"pair amplitude first zero, lattice: {pair_zero:.2f} sites")
print(f"pair amplitude first zero, formula: {np.pi/(2*q_lat):.2f} sites")
print(f"largest pair error / envelope: {pair_error:.4f}")
print(f"first transition, lattice: {lattice_first:.2f} sites")
print(f"second transition, lattice: {lattice_second:.2f} sites")
print(f"second transition, formula: {3*np.pi/(2*q_lat):.2f} sites")
print(f"largest 0-pi energy error / maximum: {diff_error:.4f}")
print(f"largest phase-curve error / maximum: {phase_error:.4f}")
print("DEVICE EXAMPLE (rough model parameters)")
print(f"exchange h, full splitting 2h: {h:.2f}, {2*h:.2f} eV")
print(f"Fermi energy: {fermi:.2f} eV; effective mass: {mass:.1f} m_e")
print(f"gap: {gap:.4f} eV; temperature: {kelvin:.1f} K")
print(f"thermal energy: {temp:.6f} eV")
print(f"Fermi velocity: {velocity:.4e} m/s")
print(f"hbar v_F: {hv:.4f} eV nm; k_F: {k_f:.3f} 1/nm")
print(f"Q = 2h/(hbar v_F): {q:.4f} 1/nm = {q/10:.5f} 1/angstrom")
print(f"exact k_up - k_down: {q_exact:.4f} 1/nm")
print(f"first transition: {d_first:.3f} nm = {10*d_first:.2f} angstrom")
print(f"second transition: {d_second:.3f} nm = {10*d_second:.2f} angstrom")
print(f"spacing of transitions: {np.pi/q:.3f} nm")
print(f"F(0)-F(pi), zero thickness: {diff_thin:.4e} eV/channel")
print(f"F(0)-F(pi), Qd=pi: {diff_pi:.4e} eV/channel")
print(f"barrier between minima at transition: {barrier:.4e} eV/channel")
print(f"critical current, zero thickness: {currents[0]:.4f} uA/channel")
print(f"critical current, first transition: {currents[1]:.4f} uA/channel")
print(f"critical current, Qd=pi: {currents[2]:.4f} uA/channel")
print("SIZE OF NEGLECTED EFFECTS")
print(f"band-curvature change of Q: {100*curvature:.4f} percent")
print(f"thermal decay length hbar v_F/(2 pi k_B T): {hv/(2*np.pi*temp):.1f} nm")
print(f"short-junction ratio d gap/(hbar v_F): {d_first*gap/hv:.5f}")
print(f"planar first transition, all angles: {d_planar:.3f} nm")
print(f"planar/normal-incidence thickness: {d_planar/d_first:.3f}")
print(f"matched exact slab transition: {matched[0]:.3f} nm")
print(f"electrode/magnet velocity ratio 2: reflection {reflection:.3f}")
print(f"mismatched slab, number of crossings: {len(mismatched)}")
print(f"lowest, highest crossing: {mismatched[0]:.3f}, {mismatched[-1]:.3f} nm")
print(f"mean free path: {mean_free_path:.1f} nm")
print(f"unscattered pair factor: {np.exp(-d_first/mean_free_path):.3f}")
print(f"thickness step: {thickness_step:.1f} nm")
print(f"phase change from step: {q*thickness_step:.3f} rad")
print(f"magnetic induction: {magnetic_induction:.1f} T; width: {width:.0f} nm")
print(f"flux in barrier alone / superconducting flux quantum: {flux_ratio:.3f}")
print(f"uniform-flux factor, first current harmonic only: {abs(np.sinc(flux_ratio)):.3f}")
print("all tests passed")
```

It prints:

```
LATTICE TEST (hopping = site spacing = hbar = 1)
chemical potential, exchange h: -0.60, 0.15
gap, thermal energy: 0.08, 0.02
Fermi velocity, Q: 1.9079, 0.1572
pair amplitude first zero, lattice: 9.98 sites
pair amplitude first zero, formula: 9.99 sites
largest pair error / envelope: 0.0145
first transition, lattice: 10.04 sites
second transition, lattice: 29.99 sites
second transition, formula: 29.97 sites
largest 0-pi energy error / maximum: 0.0096
largest phase-curve error / maximum: 0.0068
DEVICE EXAMPLE (rough model parameters)
exchange h, full splitting 2h: 0.10, 0.20 eV
Fermi energy: 1.50 eV; effective mass: 3.0 m_e
gap: 0.0012 eV; temperature: 4.2 K
thermal energy: 0.000362 eV
Fermi velocity: 4.1938e+05 m/s
hbar v_F: 0.2760 eV nm; k_F: 10.868 1/nm
Q = 2h/(hbar v_F): 0.7245 1/nm = 0.07245 1/angstrom
exact k_up - k_down: 0.7249 1/nm
first transition: 2.168 nm = 21.68 angstrom
second transition: 6.504 nm = 65.04 angstrom
spacing of transitions: 4.336 nm
F(0)-F(pi), zero thickness: -7.2398e-04 eV/channel
F(0)-F(pi), Qd=pi: 6.6129e-04 eV/channel
barrier between minima at transition: 4.9120e-05 eV/channel
critical current, zero thickness: 0.1774 uA/channel
critical current, first transition: 0.0239 uA/channel
critical current, Qd=pi: 0.1623 uA/channel
SIZE OF NEGLECTED EFFECTS
band-curvature change of Q: 0.0557 percent
thermal decay length hbar v_F/(2 pi k_B T): 121.4 nm
short-junction ratio d gap/(hbar v_F): 0.00942
planar first transition, all angles: 1.435 nm
planar/normal-incidence thickness: 0.662
matched exact slab transition: 2.167 nm
electrode/magnet velocity ratio 2: reflection 0.111
mismatched slab, number of crossings: 5
lowest, highest crossing: 1.976, 2.483 nm
mean free path: 10.0 nm
unscattered pair factor: 0.805
thickness step: 0.2 nm
phase change from step: 0.145 rad
magnetic induction: 0.5 T; width: 500 nm
flux in barrier alone / superconducting flux quantum: 0.262
uniform-flux factor, first current harmonic only: 0.891
all tests passed
```
